# Arrival Time of a Space-Charge-Limited Copper Ion Front: verification in Python

```python
# Result under test: ions injected without limit into an empty film at fixed
# voltage V, without diffusion, first reach the far side at
#   t1 = 2 (1 - exp(-1/2)) tau,   tau = L^2 / (mu V).
# L: thickness, mu: ion mobility, eps: permittivity, E: field.
# Scaled units: length L, time tau, field V/L, charge per area eps V/L,
# charge density eps V/L^2, current density eps mu V^2/L^3.
import numpy as np
from scipy import constants as const


def front_field(t):
    return 1.0 / (1.0 - t / 2.0)


def front_position(t):
    return -2.0 * np.log(1.0 - t / 2.0)


def ion_position(step, t):
    """Derived position of an ion whose field is lower than the front's by step."""
    safe_step = np.maximum(step, 1.0)
    t_left = 2.0 * (1.0 - 1.0 / safe_step)   # zero for ions of the first fan
    return front_position(t) - front_position(t_left) - step * (t - t_left)


def run_sheets(n_initial, dt, t_end, speed, snapshot_times=()):
    """Charged sheets moving in their own field; contact field held at zero."""
    dq = 1.0 / n_initial
    x = np.empty(0)
    arrival = None
    history, snapshots = [], {}
    snapshot_steps = {int(round(s / dt)): s for s in snapshot_times}
    for k in range(int(round(t_end / dt))):
        contact_field = 1.0 - dq * np.sum(1.0 - x)
        n_new = max(0, int(np.ceil(contact_field / dq - 0.5 - 1e-9)))
        if n_new:
            x = np.concatenate([x, np.zeros(n_new)])
            contact_field -= n_new * dq
        charge_behind = dq * (len(x) - 0.5 - np.arange(len(x)))
        v = speed(contact_field + charge_behind)
        exit_field = contact_field + dq * len(x)
        history.append((k * dt, dq * v.sum(), exit_field))
        if k in snapshot_steps:
            snapshots[snapshot_steps[k]] = (x.copy(), dq * v.sum(), exit_field)
        x_mid = x + 0.5 * dt * v
        mid_contact = 1.0 - dq * np.sum(1.0 - x_mid)
        x_new = x + dt * speed(mid_contact + charge_behind)
        if arrival is None and x_new[0] >= 1.0:
            arrival = k * dt + dt * (1.0 - x[0]) / (x_new[0] - x[0])
        x = x_new[x_new < 1.0]
    return arrival, np.array(history), snapshots


def drift_diffusion_arrival(theta, contact_density, cells=400, dt=2e-4):
    """Time at which the ion current into the far side is half its maximum.
    theta = kT/(qV); exponentially fitted fluxes, absorbing far side."""
    dx = 1.0 / cells
    n = np.zeros(cells + 1)
    n[0] = contact_density
    cum = np.zeros(cells)
    steps = int(round(1.6 / dt))
    exit_flux = np.empty(steps)
    for k in range(steps):
        cum[1:] = np.cumsum(n[1:-1]) * dx
        field = cum + 1.0 - cum.mean()
        u = field * dx / theta + 1e-12
        b = u / np.expm1(u)
        flux = theta / dx * ((b + u) * n[:-1] - b * n[1:])
        exit_flux[k] = flux[-1]
        n[1:-1] -= dt / dx * (flux[1:] - flux[:-1])
    assert np.all(np.isfinite(n)) and n.min() > -1e-9
    half = 0.5 * exit_flux.max()
    j = int(np.argmax(exit_flux >= half))
    part = (half - exit_flux[j - 1]) / (exit_flux[j] - exit_flux[j - 1])
    return (j - 1 + part) * dt


# ---- tests of the ideal model -------------------------------------------
t1 = 2.0 * (1.0 - np.exp(-0.5))
n_sheets = 2000
arrival, history, snaps = run_sheets(n_sheets, 5e-4, 5.0, lambda e: e, (0.3, 0.7))
assert abs(arrival - t1) < 1e-3          # sheet granularity is 1/2000
worst_position = 0.0
for t, (x, current, exit_field) in snaps.items():
    steps_behind = (np.arange(len(x)) + 0.5) / n_sheets
    inside = steps_behind < front_field(t)
    error = np.abs(x[inside] - ion_position(steps_behind[inside], t)).max()
    worst_position = max(worst_position, error)
    assert error < 3e-3
    assert abs(exit_field - front_field(t)) < 3e-3
    assert abs(current - 0.5 * front_field(t) ** 2) < 5e-3
    fan_density = 0.5 / (x[0] - x[n_sheets // 2])
    assert abs(fan_density * t - 1.0) < 5e-3
peak = int(np.argmax(history[:, 1]))
peak_time, peak_current = history[peak, 0], history[peak, 1]
assert abs(peak_time - t1) < 5e-3
assert abs(peak_current - np.e / 2.0) < 1e-2
steady_current = history[history[:, 0] > 4.0, 1].mean()
assert abs(steady_current - 9.0 / 8.0) < 1e-2

# ---- example: copper ions in a porous low-k film, rough typical values ---
q, kB = const.e, const.k
thickness_nm, voltage, rel_perm = 100.0, 5.0, 2.7
temperature = 473.15
mobility_cm2 = 1e-14
L = thickness_nm * 1e-9
mu = mobility_cm2 * 1e-4
eps = rel_perm * const.epsilon_0
tau = L ** 2 / (mu * voltage)
mean_field = voltage / L
thermal_voltage = kB * temperature / q
theta = thermal_voltage / voltage
density_unit_cm3 = eps * voltage / (q * L ** 2) * 1e-6
current_unit_pA = eps * mu * voltage ** 2 / L ** 3 * 1e-4 * 1e12
charge_unit_uC = eps * mean_field * 1e-4 * 1e6

# diffusion and limited copper supply
supplies_cm3 = [1e19, 1e18, 1e17, 1e16]
supply_arrivals = [drift_diffusion_arrival(theta, c / density_unit_cm3)
                   for c in supplies_cm3]
assert all(a < b for a, b in zip(supply_arrivals, supply_arrivals[1:]))
rich = supplies_cm3[0] / density_unit_cm3
coarse = drift_diffusion_arrival(theta, rich, cells=200)
assert abs(coarse - supply_arrivals[0]) < 0.01
less_diffusion = drift_diffusion_arrival(theta / 4.0, rich)
assert abs(less_diffusion - t1) < abs(supply_arrivals[0] - t1)

# field-assisted hopping: speed = mu E sinh(s)/s, s = q a E/(2 kT)
jump_nm = 1.0
s_mean = jump_nm * 1e-9 * mean_field / (2.0 * thermal_voltage)
hop_arrival, _, _ = run_sheets(n_sheets, 5e-4, 1.0,
                               lambda e: np.sinh(s_mean * e) / s_mean)
hop_uniform = s_mean / np.sinh(s_mean)
assert hop_arrival < arrival and hop_arrival < hop_uniform

# temperature of use, internal voltage, breakdown
use_temperature, activation_eV = 373.15, 1.0
diffusivity_ratio = np.exp(-activation_eV * q / kB
                           * (1.0 / use_temperature - 1.0 / temperature))
use_mobility = mobility_cm2 * diffusivity_ratio * temperature / use_temperature
use_arrival_h = t1 * L ** 2 / (use_mobility * 1e-4 * voltage) / 3600.0
voltage_shift = 0.5
breakdown_MV = 5.0
exit_MV = np.exp(0.5) * mean_field * 1e-8

print("IDEAL MODEL, scaled")
print(f"t1/tau, formula: {t1:.5f}")
print(f"t1/tau, moving sheets: {arrival:.5f}")
print(f"largest ion position error: {worst_position:.1e} L")
print(f"exit field at arrival: {np.exp(0.5):.4f} V/L")
print(f"current peak, sheets: {peak_current:.4f} at {peak_time:.4f} tau")
print(f"current peak, formula: {np.e / 2:.4f} eps mu V^2/L^3")
print(f"steady current, sheets: {steady_current:.4f} eps mu V^2/L^3")
print(f"peak/steady current, formula: {np.e / 2 / (9 / 8):.4f}")
print("EXAMPLE, drift alone, rough typical inputs")
print(f"thickness: {thickness_nm:.0f} nm")
print(f"voltage: {voltage:.1f} V")
print(f"relative permittivity: {rel_perm:.1f}")
print(f"temperature: {temperature:.2f} K")
print(f"mobility: {mobility_cm2:.1e} cm2/Vs")
print(f"diffusivity from kT mu/q: {mobility_cm2 * thermal_voltage:.2e} cm2/s")
print(f"mean field: {mean_field * 1e-8:.3f} MV/cm")
print(f"uniform-field transit time tau: {tau:.0f} s")
print(f"front arrival t1: {t1 * tau:.0f} s = {t1 * tau / 60:.1f} min")
for t_s in (500.0, 1000.0, 1500.0):
    ts = t_s / tau
    print(f"t = {t_s:.0f} s: front {front_position(ts) * thickness_nm:.1f} nm,"
          f" field ahead {front_field(ts) * mean_field * 1e-8:.3f} MV/cm")
print(f"exit field at arrival: {exit_MV:.3f} MV/cm")
print(f"charge at t=0+: {charge_unit_uC:.4f} uC/cm2")
print(f"charge at arrival: {charge_unit_uC * np.exp(0.5):.4f} uC/cm2")
print(f"current at t=0+: {0.5 * current_unit_pA:.1f} pA/cm2")
print(f"current at arrival: {0.5 * np.e * current_unit_pA:.1f} pA/cm2")
print(f"steady current: {9 / 8 * current_unit_pA:.1f} pA/cm2")
print(f"ion density at front on arrival: {density_unit_cm3 / t1:.2e} cm^-3")
print("NEGLECTED EFFECTS")
print(f"kT/(qV): {theta:.5f}")
print(f"diffusion width sqrt(2 D t1): {np.sqrt(2 * theta * t1) * thickness_nm:.1f} nm")
for c, a in zip(supplies_cm3, supply_arrivals):
    print(f"contact density {c:.0e} cm^-3: half-maximum at {a:.3f} tau")
print(f"1e19 cm^-3 case in seconds: {supply_arrivals[0] * tau:.0f} s")
print(f"same scaled supply, kT/(qV) cut to 1/4: {less_diffusion:.3f} tau")
print(f"grid change, 200 to 400 cells: {abs(coarse - supply_arrivals[0]):.4f} tau")
print(f"hopping, jump {jump_nm:.1f} nm: arrival {hop_arrival:.3f} tau")
print(f"hopping, uniform-field transit: {hop_uniform:.3f} tau")
print(f"arrival with V + {voltage_shift} V: {t1 * tau * voltage / (voltage + voltage_shift):.0f} s")
print(f"arrival with V - {voltage_shift} V: {t1 * tau * voltage / (voltage - voltage_shift):.0f} s")
print(f"exit field / rough breakdown field of {breakdown_MV:.0f} MV/cm: {exit_MV / breakdown_MV:.2f}")
print(f"use at {use_temperature:.2f} K, rough barrier {activation_eV:.1f} eV:")
print(f"  mobility {use_mobility:.2e} cm2/Vs, arrival {use_arrival_h:.0f} h")
print("all good")
```

Output:

```
IDEAL MODEL, scaled
t1/tau, formula: 0.78694
t1/tau, moving sheets: 0.78706
largest ion position error: 1.4e-07 L
exit field at arrival: 1.6487 V/L
current peak, sheets: 1.3593 at 0.7870 tau
current peak, formula: 1.3591 eps mu V^2/L^3
steady current, sheets: 1.1250 eps mu V^2/L^3
peak/steady current, formula: 1.2081
EXAMPLE, drift alone, rough typical inputs
thickness: 100 nm
voltage: 5.0 V
relative permittivity: 2.7
temperature: 473.15 K
mobility: 1.0e-14 cm2/Vs
diffusivity from kT mu/q: 4.08e-16 cm2/s
mean field: 0.500 MV/cm
uniform-field transit time tau: 2000 s
front arrival t1: 1574 s = 26.2 min
t = 500 s: front 26.7 nm, field ahead 0.571 MV/cm
t = 1000 s: front 57.5 nm, field ahead 0.667 MV/cm
t = 1500 s: front 94.0 nm, field ahead 0.800 MV/cm
exit field at arrival: 0.824 MV/cm
charge at t=0+: 0.1195 uC/cm2
charge at arrival: 0.1971 uC/cm2
current at t=0+: 29.9 pA/cm2
current at arrival: 81.2 pA/cm2
steady current: 67.2 pA/cm2
ion density at front on arrival: 9.48e+16 cm^-3
NEGLECTED EFFECTS
kT/(qV): 0.00815
diffusion width sqrt(2 D t1): 11.3 nm
contact density 1e+19 cm^-3: half-maximum at 0.664 tau
contact density 1e+18 cm^-3: half-maximum at 0.716 tau
contact density 1e+17 cm^-3: half-maximum at 0.850 tau
contact density 1e+16 cm^-3: half-maximum at 0.954 tau
1e19 cm^-3 case in seconds: 1329 s
same scaled supply, kT/(qV) cut to 1/4: 0.737 tau
grid change, 200 to 400 cells: 0.0022 tau
hopping, jump 1.0 nm: arrival 0.720 tau
hopping, uniform-field transit: 0.940 tau
arrival with V + 0.5 V: 1431 s
arrival with V - 0.5 V: 1749 s
exit field / rough breakdown field of 5 MV/cm: 0.16
use at 373.15 K, rough barrier 1.0 eV:
  mobility 1.77e-17 cm2/Vs, arrival 247 h
all good
```
